# Classical Return Trajectories and the Cutoffs of Strong-Field Spectra: a program that tests the result

```python
"""Classical strong-field cutoffs tested against a 1D soft-core atom.

Result under test (atomic units, field E0*cos(phase), Up = E0^2/(4 omega^2)):
  highest photon energy            Ip + 3.17 Up  (+ about 0.32 Ip, tunnel exit)
  highest direct electron energy   2 Up  (electrons that never feel the core again)
  highest rescattered energy       10.01 Up      (+ about 0.54 Ip, tunnel exit)
The tunnel-exit terms are first order in Ip/Up and hold for release near the
field crest.
Ip: binding energy; birth, ret: field phases of release and first return.
The quantum model has V(x) = -1/sqrt(x^2+2) and the electron force -E(t).
"""
import numpy as np
from scipy import constants
from scipy.fft import fft, ifft
from scipy.linalg import eigh_tridiagonal
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
IP = 0.5
E0 = 0.06
DX, DT = 0.4, 0.1
RAMP_UP, FLAT, RAMP_DOWN, AFTER = 2.0, 1.5, 1.0, 0.25   # in cycles


# ---------- classical formulas ----------
def return_phase(birth, ip_over_up=0.0):
    """First return to the core, starting from the tunnel exit if Ip > 0."""
    exit_distance = ip_over_up / (4 * np.cos(birth))   # in units E0/omega^2

    def position(ph):
        return (np.cos(ph) - np.cos(birth) + (ph - birth) * np.sin(birth)
                - exit_distance)
    return brentq(position, np.pi - birth, 2 * np.pi + birth, xtol=1e-14)


def photon_kinetic(birth, ratio=0.0):
    return 2 * (np.sin(return_phase(birth, ratio)) - np.sin(birth))**2


def rescattered(birth, ratio=0.0):
    return 2 * (2 * np.sin(return_phase(birth, ratio)) - np.sin(birth))**2


def maximum(energy, ratio=0.0):
    best = minimize_scalar(lambda b: -energy(b, ratio), bounds=(0.1, 1.2),
                           method="bounded", options={"xatol": 1e-11})
    return best.x, -best.fun


birth_h, k_max = maximum(photon_kinetic)
birth_e, r_max = maximum(rescattered)
ret_h, ret_e = return_phase(birth_h), return_phase(birth_e)

# stationarity conditions at the numerically found maxima
res_h = (ret_h - birth_h) * np.cos(ret_h) - np.sin(ret_h) + np.sin(birth_h)
res_e = 2 * (ret_e - birth_e) * np.cos(ret_e) - np.sin(ret_e) + np.sin(birth_e)
assert abs(res_h) < 1e-5 and abs(res_e) < 1e-5

# first-order tunnel-exit terms against maxima recomputed with a small Ip
exit_h = -np.cos(ret_h) / np.cos(birth_h)
exit_e = (2 * (2 * np.sin(ret_e) - np.sin(birth_e)) * np.cos(ret_e)
          / (np.cos(birth_e) * (np.sin(birth_e) - np.sin(ret_e))))
small = 0.002
num_exit_h = (maximum(photon_kinetic, small)[1] - k_max) / small
num_exit_e = (maximum(rescattered, small)[1] - r_max) / small
assert abs(num_exit_h - exit_h) < 0.01
assert abs(num_exit_e - exit_e) < 0.01


# ---------- the same limits from stepping Newton's equation ----------
def newton_limits(per_cycle=4000, births=600):
    """Integrate x'' = -cos(phase); energies are returned in units of Up."""
    start = np.linspace(0.01, np.pi / 2, births)
    h = 2 * np.pi / per_cycle
    x = np.zeros(births)
    v = np.zeros(births)
    v_direct = np.zeros(births)
    v_return = np.zeros(births)
    drift = np.zeros(births)
    drift_direct = np.zeros(births)
    returned = np.zeros(births, bool)
    steps = int(2.2 * per_cycle)
    for n in range(steps):
        kick = -h * np.cos(start + (n + 0.5) * h)
        v_new = v + kick
        v_direct = v_direct + kick
        x_new = x + 0.5 * h * (v + v_new)
        hit = (~returned) & (x < 0) & (x_new >= 0)
        if hit.any():
            part = -x[hit] / (x_new[hit] - x[hit])
            v_return[hit] = v[hit] + part * kick[hit]
            v_new[hit] = -v_new[hit]
            returned |= hit
        x, v = x_new, v_new
        if n >= steps - per_cycle:
            drift += v / per_cycle
            drift_direct += v_direct / per_cycle
    return (2 * np.max(v_return**2), 2 * np.max(drift_direct**2),
            2 * np.max(drift[returned]**2))


newton_k, newton_direct, newton_r = newton_limits()
assert abs(newton_k - k_max) < 0.01
assert abs(newton_direct - 2) < 0.01
assert abs(newton_r - r_max) < 0.02

# ---------- binding energy of the soft-core atom ----------
fine = np.linspace(-40, 40, 1601)
h_fine = fine[1] - fine[0]
ground_energy = eigh_tridiagonal(
    1 / h_fine**2 - 1 / np.sqrt(fine**2 + 2),
    np.full(fine.size - 1, -0.5 / h_fine**2),
    select="i", select_range=(0, 0), eigvals_only=True)[0]
assert abs(ground_energy + IP) < 2e-4


# ---------- time-dependent Schroedinger equation ----------
def field(t, omega):
    """E = -dA/dt with A = -(E0/omega) f sin(omega t), f a smooth envelope."""
    c = omega * t / (2 * np.pi)
    f = np.ones_like(c)
    df = np.zeros_like(c)
    rising = c < RAMP_UP
    f[rising] = np.sin(0.5 * np.pi * c[rising] / RAMP_UP)**2
    df[rising] = 0.5 * np.pi / RAMP_UP * np.sin(np.pi * c[rising] / RAMP_UP)
    s = (c - RAMP_UP - FLAT) / RAMP_DOWN
    down = (s > 0) & (s < 1)
    f[down] = np.cos(0.5 * np.pi * s[down])**2
    df[down] = -0.5 * np.pi / RAMP_DOWN * np.sin(np.pi * s[down])
    f[s >= 1] = 0
    return E0 * (f * np.cos(omega * t) + df / (2 * np.pi) * np.sin(omega * t))


def propagate(omega, points, absorb_from=None, core=True):
    """Split-operator run; returns times, core force, grid and final wave.

    core=False: the freed part is fed from the ground state by the field and
    then moves in the field alone, never feeling the core again.
    """
    x = (np.arange(points) - points // 2) * DX
    k = 2 * np.pi * np.fft.fftfreq(points, DX)
    r = np.sqrt(x**2 + 2)
    ground = (1 + r) * np.exp(-r)
    ground /= np.sqrt(np.sum(ground**2) * DX)
    static = np.exp(1j * DT / r) if core else np.ones(points, complex)
    if absorb_from is not None:
        depth = np.clip(np.abs(x) - absorb_from, 0, None) / 10
        static = static * np.exp(-DT * 0.5 * depth**2)
    slope = x / r**3
    kinetic = np.exp(-0.5j * DT * k**2)
    total = (RAMP_UP + FLAT + RAMP_DOWN + AFTER) * 2 * np.pi / omega
    times = (np.arange(int(total / DT)) + 0.5) * DT
    strengths = field(times, omega)
    source = x * ground
    coarse, offsets = x[::64], DX * np.arange(64)
    force = np.zeros(times.size)
    psi = ground.astype(complex) if core else np.zeros(points, complex)
    psi = ifft(fft(psi) * np.exp(-0.25j * DT * k**2))
    for n, (t, e) in enumerate(zip(times, strengths)):
        if core:
            force[n] = -DX * ((psi.real**2 + psi.imag**2) @ slope)
        else:
            psi = psi + (-1j * DT * e * np.exp(1j * IP * t)) * source
        linear = np.outer(np.exp(-1j * DT * e * coarse),
                          np.exp(-1j * DT * e * offsets)).ravel()
        psi = ifft(fft(psi * static * linear) * kinetic)
    return times, force, x, psi


def harmonic_spectrum(force, omega):
    padded = 2**17
    amp = np.fft.rfft(force * np.hanning(force.size), padded) * DT
    energy = 2 * np.pi * np.fft.rfftfreq(padded, DT)
    # adjacent half-cycles make fringes of spacing 2 omega: average them out
    width = 0.5 * 2 * omega / energy[1]
    keep = energy < 8
    return energy[keep], gaussian_filter1d(np.abs(amp)**2, width)[keep]


def electron_spectrum(x, psi, omega):
    """dP/dE of the wave beyond about 100 bohr, both directions added."""
    outer = psi * 0.5 * (1 + erf((np.abs(x) - 100) / 25))
    prob = np.abs(fft(outer))**2 * DX**2 / (2 * np.pi)
    half = x.size // 2
    k = 2 * np.pi * np.arange(1, half) / (x.size * DX)
    both = (prob[1:half] + prob[:half:-1]) / k
    energy = np.arange(0.02, 12, 0.004)
    dense = np.interp(energy, 0.5 * k**2, both)
    return energy, gaussian_filter1d(dense, 0.5 * omega / 0.004)


def edge(energy, spectrum, low, high):
    """Break of a continuous two-line fit to log10(spectrum).

    The fit runs from low to where the spectrum has dropped to 1e-4 of its
    median between low and high; the break may lie anywhere in that range.
    """
    level = np.median(spectrum[(energy > low) & (energy < high)])
    end = energy[(energy > high) & (spectrum < 1e-4 * level)][0]
    use = (energy > low) & (energy < end)
    e, y = energy[use][::2], np.log10(spectrum[use][::2])
    best = (np.inf, None)
    for trial in np.linspace(low, end, 203)[1:-1]:
        basis = np.stack([np.ones_like(e), e - low,
                          np.clip(e - trial, 0, None)], axis=1)
        coef = np.linalg.lstsq(basis, y, rcond=None)[0]
        miss = np.sum((basis @ coef - y)**2)
        if coef[2] < 0 and miss < best[0]:
            best = (miss, trial)
    return best[1]


omegas = [0.03, 0.04, 0.05]
up = {w: E0**2 / (4 * w**2) for w in omegas}
h_edge, e_edge, e_spec, ionised, h_spec = {}, {}, {}, {}, {}
for w in omegas:
    big = w > 0.035
    times, force, x, psi = propagate(w, 8192 if big else 2048,
                                     None if big else 260)
    h_spec[w] = harmonic_spectrum(force, w)
    h_edge[w] = edge(*h_spec[w], IP + up[w], IP + 2.4 * up[w])
    if big:
        border = np.abs(x) > 0.95 * np.abs(x).max()
        assert np.sum(np.abs(psi[border])**2) * DX < 1e-9
        e_spec[w] = electron_spectrum(x, psi, w)
        e_edge[w] = edge(*e_spec[w], 5 * up[w], 8 * up[w])
        ionised[w] = np.sum(e_spec[w][1]) * 0.004
    else:
        slow_times, slow_force = times, force

# edge positions and their growth with Up
h_theory = {w: IP + k_max * up[w] + exit_h * IP for w in omegas}
e_theory = {w: r_max * up[w] + exit_e * IP for w in e_edge}
h_growth = np.polyfit([up[w] for w in omegas], [h_edge[w] for w in omegas], 1)[0]
e_growth = (e_edge[0.04] - e_edge[0.05]) / (up[0.04] - up[0.05])

# emission time at the cutoff, searched over a whole half-cycle
w = 0.03
period = 2 * np.pi / w
cut = IP + k_max * up[w]
centres = np.linspace(2.5, 3.0, 201) * period
wave = slow_force * np.exp(1j * cut * slow_times)
burst = [abs(np.sum(wave * np.exp(-(slow_times - c)**2 / 200))) for c in centres]
emission = centres[int(np.argmax(burst))] / period - 2
classical_emission = ret_h / (2 * np.pi)

# absorber inside the excursion of the cutoff trajectory
excursion = (2 * np.cos(birth_h) - (np.pi - 2 * birth_h) * np.sin(birth_h)) * E0 / w**2
blocked = harmonic_spectrum(propagate(w, 2048, 30)[1], w)[1]
en = h_spec[w][0]
top = (en > IP + 2.6 * up[w]) & (en < IP + 3.1 * up[w])
blocked_ratio = blocked[top].mean() / h_spec[w][1][top].mean()

# electrons that never feel the core again; both spectra are scaled to the
# same total below 2 Up, so that only their shapes are compared
w = 0.05
_, _, x, psi = propagate(w, 8192, core=False)
en, direct = electron_spectrum(x, psi, w)
full = e_spec[w][1]
below = en < 2 * up[w]
direct_above = direct[~below].sum() / direct.sum()
full_above = full[~below].sum() / full.sum()
relative = (full / full[below].sum()) / (direct / direct[below].sum())
plateau = (en > 6 * up[w]) & (en < 9 * up[w])
gain = (full[plateau].mean() / full[below].sum()
        / (direct[plateau].mean() / direct[below].sum()))
takeover = en[(en < 9 * up[w]) & (relative < 10)][-1] / up[w]
least_gain = relative[(en >= 2 * up[w]) & (en < 9 * up[w])].min()

# ---------- printed numbers ----------
deg = 180 / np.pi
print(f"photon limit: birth phase {birth_h*deg:.2f} deg, return {ret_h*deg:.2f} deg")
print(f"largest return energy {k_max:.4f} Up; Newton stepping {newton_k:.4f} Up")
print(f"largest direct energy, Newton stepping {newton_direct:.4f} Up")
print(f"rescattering: birth phase {birth_e*deg:.2f} deg, return {ret_e*deg:.2f} deg")
print(f"largest rescattered energy {r_max:.4f} Up; Newton stepping {newton_r:.4f} Up")
print(f"tunnel-exit term, photon: formula {exit_h:.4f} Ip, numerical {num_exit_h:.4f} Ip")
print(f"tunnel-exit term, electron: formula {exit_e:.4f} Ip, numerical {num_exit_e:.4f} Ip")
print(f"soft-core ground energy {ground_energy:.5f} hartree; Ip used {IP:.3f} hartree")
print(f"peak field E0 {E0:.3f} a.u.")
for w in omegas:
    print(f"omega {w:.3f} a.u.: Up {up[w]:.4f} hartree, Ip/Up {IP/up[w]:.3f}")
    print(f"  Ip+3.17Up {IP+k_max*up[w]:.3f}, with exit term {h_theory[w]:.3f},"
          f" quantum edge {h_edge[w]:.3f} hartree")
    if w in e_edge:
        print(f"  2Up {2*up[w]:.3f}, 10.01Up {r_max*up[w]:.3f}, with exit term"
              f" {e_theory[w]:.3f}, quantum edge {e_edge[w]:.3f} hartree")
        print(f"  probability in wave far from the core {ionised[w]:.4f}")
print(f"growth of harmonic edge with Up {h_growth:.3f}")
print(f"growth of electron edge with Up {e_growth:.3f}")
print(f"omega 0.04, in eV: Ip+3.17Up {(IP+k_max*up[0.04])*HARTREE_EV:.2f},"
      f" 2Up {2*up[0.04]*HARTREE_EV:.2f}, 10.01Up {r_max*up[0.04]*HARTREE_EV:.2f}")
print(f"omega 0.03: emission {emission:.3f} cycles after crest,"
      f" classical return {classical_emission:.3f} cycles")
print(f"omega 0.03: cutoff excursion {excursion:.1f} bohr, absorber from 30 bohr")
print(f"  top harmonics with absorber / without {blocked_ratio:.2e}")
print(f"omega 0.05: share of far wave above 2Up, core ignored {direct_above:.4f},"
      f" full {full_above:.4f}")
print(f"  full / core-ignored yield, 6 to 9 Up {gain:.2e}")
print(f"  smallest full / core-ignored yield, 2 to 9 Up {least_gain:.1f}")
print(f"  full yield exceeds 10 x core-ignored from {takeover:.2f} Up")

# ---------- quantum tests ----------
for w in omegas:
    assert abs(h_edge[w] - h_theory[w]) < 0.25   # a few fringe spacings
for w in e_edge:
    assert abs(e_edge[w] / e_theory[w] - 1) < 0.10   # edge is smooth, not sharp
assert abs(h_growth / k_max - 1) < 0.10
assert abs(e_growth / r_max - 1) < 0.20   # two points, each edge smooth
assert abs(emission - classical_emission) < 0.06
assert excursion > 30 and blocked_ratio < 1e-2
assert direct_above < 0.10
assert gain > 100
# beyond the direct limit the core must dominate; below it, it may do so too
assert least_gain > 10
print("done: every assertion held")
```

Running it gives:

```
photon limit: birth phase 17.96 deg, return 252.04 deg
largest return energy 3.1731 Up; Newton stepping 3.1731 Up
largest direct energy, Newton stepping 2.0000 Up
rescattering: birth phase 14.95 deg, return 261.67 deg
largest rescattered energy 10.0076 Up; Newton stepping 10.0099 Up
tunnel-exit term, photon: formula 0.3241 Ip, numerical 0.3241 Ip
tunnel-exit term, electron: formula 0.5377 Ip, numerical 0.5377 Ip
soft-core ground energy -0.50001 hartree; Ip used 0.500 hartree
peak field E0 0.060 a.u.
omega 0.030 a.u.: Up 1.0000 hartree, Ip/Up 0.500
  Ip+3.17Up 3.673, with exit term 3.835, quantum edge 3.891 hartree
omega 0.040 a.u.: Up 0.5625 hartree, Ip/Up 0.889
  Ip+3.17Up 2.285, with exit term 2.447, quantum edge 2.501 hartree
  2Up 1.125, 10.01Up 5.629, with exit term 5.898, quantum edge 5.963 hartree
  probability in wave far from the core 0.3192
omega 0.050 a.u.: Up 0.3600 hartree, Ip/Up 1.389
  Ip+3.17Up 1.642, with exit term 1.804, quantum edge 1.870 hartree
  2Up 0.720, 10.01Up 3.603, with exit term 3.872, quantum edge 3.982 hartree
  probability in wave far from the core 0.2215
growth of harmonic edge with Up 3.160
growth of electron edge with Up 9.781
omega 0.04, in eV: Ip+3.17Up 62.18, 2Up 30.61, 10.01Up 153.18
omega 0.03: emission 0.717 cycles after crest, classical return 0.700 cycles
omega 0.03: cutoff excursion 75.2 bohr, absorber from 30 bohr
  top harmonics with absorber / without 5.83e-11
omega 0.05: share of far wave above 2Up, core ignored 0.0050, full 0.2101
  full / core-ignored yield, 6 to 9 Up 1.50e+06
  smallest full / core-ignored yield, 2 to 9 Up 14.8
  full yield exceeds 10 x core-ignored from 1.89 Up
done: every assertion held
```
